# Choosing an ECP core: orbital energies, spatial coupling and frozen-core error: verification in Python

```python
# Result under test: core membership is not fixed by the orbital energy eps. The error of freezing
# shells, Err = E_frozen - E_relaxed, after shell v changes occupation by dn is, to second order in dn,
#   Err = g A^-1 g/2 - g_R A_RR^-1 g_R/2 (g: orbital gradient, A: Hessian, R: allowed rotations),
# If A is reduced to its diagonal of orbital-energy gaps, this is a sum of squared spatial couplings
# over those gaps. P: radial function, n: occupation, W: Hartree
# potential of P_v^2, q_v(r), F_c(r): enclosed charge of P_v^2, P_c^2, W' = -q_v/r^2, K: ZORA factor.
# Model: spherical spin-unpolarized LDA (Slater+VWN5), scalar ZORA with fixed K, B-splines, a.u.
import numpy as np, sympy as sp
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid as cumtrap, trapezoid
from scipy.optimize import brentq
from scipy.constants import alpha, physical_constants
from sympy.physics.wigner import wigner_3j
from pyscf import gto, dft
from pyscf.dft import libxc
EV = physical_constants['Hartree energy in eV'][0]; CL = 1/alpha
DEG, NINT, RMAX, A0, FLOOR = 7, 70, 40.0, 3.6e-3, 1e-13
brk = A0*np.expm1(np.linspace(0, np.log(RMAX/A0+1), NINT+1)); brk[-1] = RMAX
knots = np.r_[[0.0]*DEG, brk, [RMAX]*DEG]; nb = len(knots)-DEG-1
xg, wg = np.polynomial.legendre.leggauss(10)
hw = np.diff(brk)[:, None]/2
r = (brk[:-1, None]+hw*(xg+1)).ravel(); w = (hw*wg).ravel()
spl = BSpline(knots, np.eye(nb), DEG)
B = spl(r)[:, 1:-1]; dB = spl(r, nu=1)[:, 1:-1]
mat = lambda v: B.T @ (B*(w*v)[:, None])
S = mat(np.ones_like(r))
G = (B/r[:, None]) @ np.linalg.solve(dB.T @ (dB*w[:, None]), B.T*(w/r)) + w[None, :]/RMAX  # Poisson
rf = np.geomspace(1e-6, RMAX, 24001)
name = lambda s: str(s[0])+'spdf'[s[1]]
sh = lambda t: (int(t[0]), 'spdf'.index(t[1]))

def xc(rho, deriv=1):
    d = rho/(4*np.pi*r**2)+FLOOR
    e, v, f = libxc.eval_xc('lda,vwn', d, spin=0, deriv=deriv)[:3]
    return np.sum(w*4*np.pi*r**2*d*np.ravel(e)), np.ravel(v[0]), (np.ravel(f[0]) if deriv > 1 else None)

class Atom:
    def __init__(s, Z, K, vext, vguess):
        s.Z, s.K, s.v = Z, K, vguess
        D = dB-B/r[:, None]; T0 = 0.5*D.T @ (D*(w*K)[:, None]); s.C = mat(0.5*K/r**2)
        s.X, s.h, s.eps = [], [], []
        for l in range(4):
            hB = T0+l*(l+1)*s.C+mat(-Z/r+vext)
            e, X = eigh(hB+mat(vguess), S); X = X[:, e < 1e6]
            s.X.append(X); s.h.append(X.T @ hB @ X); s.eps.append(e[e < 1e6])
    def scf(s, occ, frozen=()):
        blocks, rho0, e0 = [], np.zeros_like(r), 0.0
        for l in range(4):
            free = [i for i in range(len(s.eps[l])) if (i+l+1, l) not in frozen]
            for (n, ll) in frozen:
                if ll == l:
                    rho0 += occ[(n, l)]*(B @ s.X[l][:, n-l-1])**2; e0 += occ[(n, l)]*s.h[l][n-l-1, n-l-1]
            o = np.array([occ.get((i+l+1, l), 0.0) for i in free[:8]], float)
            if o.any():
                blocks.append((s.X[l][:, free], s.h[l][np.ix_(free, free)], B @ s.X[l][:, free], o))
        vin, xs, fs, wt = s.v.copy(), [], [], np.sqrt(w)*r
        for it in range(150):
            Vm, rho, E = mat(vin), rho0.copy(), e0
            for X, h, Phi, o in blocks:
                U = np.linalg.eigh(h+X.T @ Vm @ X)[1][:, :8]
                rho += (Phi @ U)**2 @ o; E += np.sum(U*(h @ U), axis=0) @ o
            vH = G @ rho; Exc, vxc, _ = xc(rho); f = vH+vxc-vin
            if np.linalg.norm(wt*f) < 1e-6:
                return E+0.5*np.sum(w*rho*vH)+Exc, vin, rho
            xs, fs = (xs+[vin])[-8:], (fs+[f])[-8:]
            vin = vin+0.3*f
            if len(xs) > 1:
                dX, dF = np.diff(xs, axis=0).T, np.diff(fs, axis=0).T
                vin = vin-(dX+0.3*dF) @ np.linalg.lstsq(dF*wt[:, None], f*wt, rcond=1e-10)[0]
        raise RuntimeError('SCF not converged')
    def make_reference(s, occ):
        s.E, s.v, s.rho = s.scf(occ); s.occ = occ
        for l in range(4):
            s.eps[l], U = np.linalg.eigh(s.h[l]+s.X[l].T @ mat(s.v) @ s.X[l])
            s.X[l] = s.X[l] @ U; s.h[l] = U.T @ s.h[l] @ U
        return s
    def e(s, t): n, l = sh(t); return s.eps[l][n-l-1]
    def P(s, t): n, l = sh(t); return B @ s.X[l][:, n-l-1]
    def fn(s, t): n, l = sh(t); return BSpline(knots, np.r_[0, s.X[l][:, n-l-1], 0], DEG)
    def rmax(s, t):
        f = s.fn(t); i = np.argmax(f(rf)**2)
        return brentq(lambda x: float(f(x, nu=1)), rf[i-2], rf[i+2])
    def cent(s, t): l = sh(t)[1]; return l*(l+1)*np.sum(w*s.P(t)**2*s.K/(2*r**2))
    def Gk(s, a, b, k):
        p = s.fn(a)(rf)*s.fn(b)(rf)
        return 2*trapezoid(p*cumtrap(p*rf**k, rf, initial=0)/rf**(k+1), rf)
    def Kbar(s, a, b):
        la, lb = sh(a)[1], sh(b)[1]
        return 0.5*sum(float(wigner_3j(la, k, lb, 0, 0, 0))**2*s.Gk(a, b, k)
                       for k in range(abs(la-lb), la+lb+1, 2))
    def errors(s, t, dn, cores):
        occ = dict(s.occ); occ[sh(t)] = occ.get(sh(t), 0)+dn
        E = s.scf(occ)[0]
        return E, [s.scf(occ, c)[0]-E for c in cores]
    def response(s, t, cores):  # second-order coefficient Err/dn^2
        D, dg, lab = [], [], []
        for (n, l), ni in s.occ.items():
            Phi = B @ s.X[l]
            for a in range(Phi.shape[1]):
                dn = ni-s.occ.get((a+l+1, l), 0)
                if dn > 0:
                    D.append(2*dn*Phi[:, n-l-1]*Phi[:, a]); lab.append(((n, l), (a+l+1, l)))
                    dg.append(2*dn*(s.eps[l][a]-s.eps[l][n-l-1]))
        D = np.array(D); ker = G+np.diag(xc(s.rho, 2)[2]/(4*np.pi*r**2))
        A = np.diag(dg)+(D*w) @ (ker @ D.T); g = (D*w) @ (ker @ s.P(t)**2)
        out = []
        for c in cores:
            k = [j for j, (i, a) in enumerate(lab) if i not in c and a not in c]
            out.append(0.5*g @ np.linalg.solve(A, g)-0.5*g[k] @ np.linalg.solve(A[np.ix_(k, k)], g[k]))
        return out
    def coupling(s, c, v):
        n, l = sh(c); i = n-l-1; W = G @ s.P(v)**2
        Wca = (s.X[l].T @ mat(W) @ s.X[l])[i]; de = s.eps[l]-s.eps[l][i]
        q = cumtrap(s.fn(v)(rf)**2, rf, initial=0); F = cumtrap(s.fn(c)(rf)**2, rf, initial=0); F /= F[-1]
        p2 = w*s.P(c)**2
        rule = 0.5*np.sum(p2*s.K*(np.interp(np.log(r), np.log(rf), q)/r**2)**2)
        assert abs(de @ Wca**2/rule-1) < 2e-4            # sum over states against Gauss field
        var = p2 @ W**2-(p2 @ W)**2; fld = q/rf**2
        assert abs(2*trapezoid(fld*(1-F)*cumtrap(fld*F, rf, initial=0), rf)/var-1) < 2e-4
        om = trapezoid(fld*np.sqrt(np.clip(F*(1-F), 0, 1)), rf)
        s2 = np.sum(Wca[i+1:]**2); s1 = np.sum(Wca[i+1:]**2/de[i+1:]); E0 = s.occ[(n, l)]*s1
        assert var**0.5 <= om and E0 <= s.occ[(n, l)]*var/de[i+1]
        print(f"c={c} v={v}: sqrtVar {var**.5*1e3:.2f} Omega {om*1e3:.2f} Err0 {E0*1e3:.3f} mHa;"
              f" gap min {de[i+1]:.3f} eff {s2/s1:.3f}, rule {rule:.3e} Ha^3")

one, zero = np.ones_like(r), np.zeros_like(r)
print(f"c = {CL:.6f} a.u., 1 Ha = {EV:.6f} eV, box {RMAX:.0f} bohr, {nb-2} splines")
# hydrogenic checks, Z = 57
Hy = Atom(57, one, zero, zero)
assert abs(Hy.e('4f')/(-57**2/32)-1) < 1e-7 and abs(Hy.rmax('4f')/(16/57)-1) < 1e-6
assert abs(np.sum(w*Hy.P('1s')**2*(G @ Hy.P('1s')**2))/(5*57/8)-1) < 1e-7
x, y = sp.symbols('x y', positive=True); pr = lambda z: z**3*sp.exp(-3*z/2)/sp.sqrt(6)
G1 = 2*sp.integrate(sp.expand(pr(x)/x**2*sp.integrate(pr(y)*y, (y, 0, x))), (x, 0, sp.oo))
assert abs(Hy.Gk('1s', '2p', 1)/(57*float(G1))-1) < 1e-4
ED = CL**2*(np.sqrt(1-(57/CL)**2)-1); EZ = 2*CL**2*ED/(2*CL**2+ED)
ez = Atom(57, 1/(1+57/(2*CL**2*r)), zero, zero).e('1s'); assert abs(ez/EZ-1) < 1e-5
print(f"ZORA 1s, Z=57: splines {ez:.4f} Ha, closed form {EZ:.4f} Ha")

full = lambda s: {sh(t): 2.0*(2*sh(t)[1]+1) for t in s.split()}
c10 = full('1s 2s 2p'); c18 = {**c10, **full('3s 3p')}; c28 = {**c18, **full('3d')}
c46 = {**c28, **full('4s 4p 4d')}; c54 = {**c46, **full('5s 5p')}; c47 = {**c46, (4, 3): 1.0}
def nonrel(Z, occ):
    phi = 1/(1+0.53625*r*Z**(1/3)/0.8853)**2
    at = Atom(Z, one, zero, (sum(occ.values())-1)*(1-phi)/r).make_reference(occ)
    return at, 1/(1-(at.v-Z/r)/(2*CL**2))
GaN, KGa = nonrel(31, {**c28, (4, 0): 2.0}); LaN, KLa = nonrel(57, c54)
basis = [b for b in gto.uncontract(gto.basis.load('cc-pvtz', 'Ga')) if b[0] <= 2]
mf = dft.RKS(gto.M(atom='Ga 0 0 0', basis={'Ga': basis}, charge=1, verbose=0), xc='lda,vwn')
mf.chkfile = None; mf.grids.atom_grid = (150, 50); mf.grids.prune = None; mf.kernel()
assert mf.converged and -1e-3 < mf.e_tot-GaN.E < 0.03   # finite Gaussian basis lies above
assert abs(mf.mo_energy[14]-GaN.e('4s')) < 4e-3 and abs(mf.mo_energy[9:14].mean()-GaN.e('3d')) < 4e-3
print(f"Ga+ nonrel E: splines {GaN.E:.4f} Ha, Gaussian {mf.e_tot:.4f} Ha")
print(f"Ga+ nonrel 3d,4s: {GaN.e('3d'):.4f} {GaN.e('4s'):.4f} | {mf.mo_energy[11]:.4f} {mf.mo_energy[14]:.4f} Ha")

Ga = Atom(31, KGa, zero, GaN.v).make_reference(GaN.occ)
La3 = Atom(57, KLa, zero, LaN.v).make_reference(c54)
La2 = Atom(57, KLa, zero, La3.v).make_reference({**c54, (4, 3): 1.0})
for lab, at, ts in (('La2+ 4f1', La2, '4d 4f 5s 5p 5d 6s'), ('Ga+', Ga, '3s 3p 3d 4s 4p')):
    for t in ts.split():
        print(f"{lab} {t}: eps {at.e(t):.4f} Ha, rmax {at.rmax(t):.3f}, <r> "
              f"{np.sum(w*r*at.P(t)**2):.3f} bohr, centrif {at.cent(t):.2f} Ha")
assert La2.e('5s') < La2.e('5p') < La2.e('4f') and La2.rmax('4f') < La2.rmax('5s') < La2.rmax('5p')
assert Ga.e('4s')-Ga.e('3d') < Ga.e('3d')-Ga.e('3p')
assert abs(Ga.rmax('3d')-Ga.rmax('3p')) < 0.2*(Ga.rmax('4s')-Ga.rmax('3d'))
for at, t in ((La2, '4f'), (Ga, '3d')):
    l = sh(t)[1]; Cx = at.X[l].T @ at.C @ at.X[l]
    ep, em = (np.linalg.eigvalsh(np.diag(at.eps[l])+u*Cx)[0] for u in (1e-3, -1e-3))
    assert abs((ep-em)/2e-3*l*(l+1)/at.cent(t)-1) < 1e-5 and at.cent(t) > 5*abs(at.e(t))

kb = {p: La2.Kbar(*p.split()) for p in ('4f 4d', '4f 5p', '4f 5d', '5p 5d')}
kg = {p: Ga.Kbar(*p.split()) for p in ('3d 3p', '3d 4s')}
print("La Kbar/mHa: "+", ".join(f"({p}) {v*1e3:.2f}" for p, v in kb.items()))
print("Ga Kbar/mHa: "+", ".join(f"({p}) {v*1e3:.2f}" for p, v in kg.items()))
assert kb['4f 4d'] > 2*kb['4f 5p'] and kb['5p 5d'] > kb['4f 5d'] and kg['3d 3p'] > 5*kg['3d 4s']

dn = 0.03
Ep, errp = La2.errors('4f', dn, [c54, c46]); Em, errm = La2.errors('4f', -dn, [c54, c46])
assert abs((Ep-Em)/(2*dn)-La2.e('4f')) < 2e-4
print(f"Janak slope dE/dn(4f), dn = {dn}: {(Ep-Em)/(2*dn):.4f} Ha")
for lab, a, b, f in zip(('54e', '46e'), errp, errm, La2.response('4f', [c54, c46])):
    print(f"La2+ Err/dn^2, 4f, {lab}: SCF {(a+b)/(2*dn**2)*1e3:.3f} mHa, formula {f*1e3:.3f} mHa")
    assert abs((a+b)/(2*dn**2)/f-1) < 0.01              # remainder is of relative order dn^2
qW, RW = 2.0, 10.0
LaW = Atom(57, KLa, qW/np.maximum(r, RW), La2.v).make_reference(La2.occ)
errW = LaW.errors('4f', dn, [c54])[1][0]
print(f"Watson q=-{qW:.0f}, R={RW:.0f} bohr: shift 4f {LaW.e('4f')-La2.e('4f'):.4f}, 5p {LaW.e('5p')-La2.e('5p'):.4f} Ha")
print(f"Err(54e, dn=+{dn}): free ion {errp[0]*1e3:.5f} mHa, in sphere {errW*1e3:.5f} mHa")
assert abs(LaW.e('5p')-La2.e('5p')-qW/RW) < 1e-3 and abs(errW/errp[0]-1) < 0.01
for at, c, v in ((La2, '4f', '5d'), (La2, '5p', '5d'), (Ga, '3d', '4s'), (Ga, '3p', '4s')):
    at.coupling(c, v)

def table(lab, at, t, d, cores):
    err = dict(zip(cores, at.errors(t, d, list(cores.values()))[1]))
    for k, v in err.items():
        print(f"Err {lab} {d:+.0f} {t}, frozen {k}: {v*1e3:.4f} mHa = {v*EV:.4f} eV")
        assert v > -1e-8
    return err
L3 = {t: table('La3+', La3, t, 1.0, {'54e': c54, '46e': c46, '28e': c28}) for t in ('4f', '5d', '6s')}
assert L3['4f']['46e'] > 5*L3['5d']['46e'] and L3['4f']['28e'] < 0.1*L3['4f']['46e']
assert L3['5d']['54e'] > 5*L3['5d']['46e'] and L3['4f']['54e'] > L3['5d']['54e'] > L3['6s']['54e']
for t in ('5d', '6s'):
    er = table('La2+ 4f1', La2, t, 1.0, {'54e': c54, '47e': c47}); assert er['47e'] < er['54e']
gs = table('Ga+', Ga, '4s', -1.0, {'28e': c28, '18e': c18, '10e': c10, '3d': full('3d'), '3s3p': full('3s 3p')})
gd = table('Ga+', Ga, '3d', -1.0, {'18e': c18, '10e': c10})
assert gd['18e'] > 5*gd['10e'] and gd['18e'] > 5*gs['18e'] and gs['3d'] > gs['3s3p']
print("OK")
```

Printed output:

```
c = 137.035999 a.u., 1 Ha = 27.211386 eV, box 40 bohr, 75 splines
ZORA 1s, Z=57: splines -1782.3385 Ha, closed form -1782.3434 Ha
Ga+ nonrel E: splines -1921.6291 Ha, Gaussian -1921.6272 Ha
Ga+ nonrel 3d,4s: -1.0424 -0.6011 | -1.0425 -0.6011 Ha
La2+ 4f1 4d: eps -4.0314 Ha, rmax 0.674, <r> 0.774 bohr, centrif 15.90 Ha
La2+ 4f1 4f: eps -0.4468 Ha, rmax 0.770, <r> 1.313 bohr, centrif 9.33 Ha
La2+ 4f1 5s: eps -1.7775 Ha, rmax 1.423, <r> 1.581 bohr, centrif 0.00 Ha
La2+ 4f1 5p: eps -1.1883 Ha, rmax 1.613, <r> 1.839 bohr, centrif 1.80 Ha
La2+ 4f1 5d: eps -0.4903 Ha, rmax 2.251, <r> 2.712 bohr, centrif 1.53 Ha
La2+ 4f1 6s: eps -0.4673 Ha, rmax 3.468, <r> 3.792 bohr, centrif 0.00 Ha
Ga+ 3s: eps -5.7266 Ha, rmax 0.565, <r> 0.653 bohr, centrif 0.00 Ha
Ga+ 3p: eps -3.9332 Ha, rmax 0.567, <r> 0.680 bohr, centrif 9.06 Ha
Ga+ 3d: eps -1.0205 Ha, rmax 0.531, <r> 0.808 bohr, centrif 11.13 Ha
Ga+ 4s: eps -0.6119 Ha, rmax 1.842, <r> 2.204 bohr, centrif 0.00 Ha
Ga+ 4p: eps -0.3417 Ha, rmax 2.298, <r> 2.814 bohr, centrif 0.58 Ha
La Kbar/mHa: (4f 4d) 29.61, (4f 5p) 9.57, (4f 5d) 6.09, (5p 5d) 19.64
Ga Kbar/mHa: (3d 3p) 65.96, (3d 4s) 5.49
Janak slope dE/dn(4f), dn = 0.03: -0.4468 Ha
La2+ Err/dn^2, 4f, 54e: SCF 54.562 mHa, formula 54.570 mHa
La2+ Err/dn^2, 4f, 46e: SCF 5.196 mHa, formula 5.196 mHa
Watson q=-2, R=10 bohr: shift 4f 0.2000, 5p 0.2000 Ha
Err(54e, dn=+0.03): free ion 0.04822 mHa, in sphere 0.04822 mHa
c=4f v=5d: sqrtVar 41.62 Omega 64.55 Err0 4.021 mHa; gap min 0.303 eff 0.431, rule 1.155e-03 Ha^3
c=5p v=5d: sqrtVar 37.96 Omega 61.38 Err0 8.024 mHa; gap min 0.853 eff 1.048, rule 1.518e-03 Ha^3
c=3d v=4s: sqrtVar 31.42 Omega 52.52 Err0 6.943 mHa; gap min 0.930 eff 1.422, rule 2.377e-03 Ha^3
c=3p v=4s: sqrtVar 18.82 Omega 32.53 Err0 0.356 mHa; gap min 3.592 eff 5.646, rule 2.461e-03 Ha^3
Err La3+ +1 4f, frozen 54e: 69.6138 mHa = 1.8943 eV
Err La3+ +1 4f, frozen 46e: 9.0787 mHa = 0.2470 eV
Err La3+ +1 4f, frozen 28e: 0.0700 mHa = 0.0019 eV
Err La3+ +1 5d, frozen 54e: 8.6979 mHa = 0.2367 eV
Err La3+ +1 5d, frozen 46e: 0.0374 mHa = 0.0010 eV
Err La3+ +1 5d, frozen 28e: 0.0004 mHa = 0.0000 eV
Err La3+ +1 6s, frozen 54e: 2.2862 mHa = 0.0622 eV
Err La3+ +1 6s, frozen 46e: 0.0140 mHa = 0.0004 eV
Err La3+ +1 6s, frozen 28e: 0.0000 mHa = 0.0000 eV
Err La2+ 4f1 +1 5d, frozen 54e: 4.1329 mHa = 0.1125 eV
Err La2+ 4f1 +1 5d, frozen 47e: 2.3992 mHa = 0.0653 eV
Err La2+ 4f1 +1 6s, frozen 54e: 1.2638 mHa = 0.0344 eV
Err La2+ 4f1 +1 6s, frozen 47e: 0.9067 mHa = 0.0247 eV
Err Ga+ -1 4s, frozen 28e: 4.1931 mHa = 0.1141 eV
Err Ga+ -1 4s, frozen 18e: 0.0421 mHa = 0.0011 eV
Err Ga+ -1 4s, frozen 10e: 0.0007 mHa = 0.0000 eV
Err Ga+ -1 4s, frozen 3d: 3.8854 mHa = 0.1057 eV
Err Ga+ -1 4s, frozen 3s3p: 0.0415 mHa = 0.0011 eV
Err Ga+ -1 3d, frozen 18e: 7.2949 mHa = 0.1985 eV
Err Ga+ -1 3d, frozen 10e: 0.0069 mHa = 0.0002 eV
OK
```
